\section*{Office hours: how long must an absorbing end be?}

\noindent\textbf{Lecturer.} Close a wire at both ends and add a potential $-iW_L$ near the left end and $-iW_R$ near the right end. Both $W_L$ and $W_R$ are real, non-negative functions of position, and a clean stretch separates them. With the time factor $e^{-i\mathcal{E}t/\hbar}$ at total energy $\mathcal{E}$, and $H_0$ the Hermitian Hamiltonian of the closed wire, the retarded Green's function is
\begin{equation}
G=(\mathcal{E}-H_0+iW_L+iW_R)^{-1}.
\end{equation}

\noindent\textbf{Student.} That is a closed box with friction. Where are the leads?

\noindent\textbf{Lecturer.} In the self-energy. A lead enters $G$ through $\Sigma$, and here $\Sigma_j=-iW_j$. Its broadening is $\Gamma_j=i(\Sigma_j-\Sigma_j^\dagger)=2W_j$. The Landauer transmission per spin, $T=\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]$, becomes
\begin{equation}
T=4\,\mathrm{Tr}[W_LGW_RG^\dagger].\label{trace}
\end{equation}

\noindent\textbf{Student.} You have computed transmission between two absorbers. I want transmission between two infinite wires. Why should they agree?

\noindent\textbf{Lecturer.} They differ by what the absorbers reflect, and we can derive by how much. Let $W_L$ and $W_R$ depend on the coordinate $x$ along the wire alone, and let the side walls be uniform. The modes then decouple. Take one mode with longitudinal kinetic energy $E=\hbar^2k^2/2m$ and velocity $v=\hbar k/m$. Let $\psi_R$ obey the boundary condition at the right end and $\psi_L$ the one at the left end. In the clean stretch
\begin{equation}
\psi_R=e^{ikx}+r_Re^{-ikx},\qquad \psi_L=e^{-ikx}+r_Le^{ikx},
\end{equation}
with both reflection amplitudes referred to the same origin. For $x$ in the right absorber and $x'$ in the left one,
\begin{equation}
G(x,x')=\frac{2m}{\hbar^2}\frac{\psi_L(x')\psi_R(x)}{\psi_L\psi_R'-\psi_L'\psi_R},
\end{equation}
and the denominator equals $2ik(1-r_Lr_R)$. The continuity equation loses flux at the rate $2W|\psi|^2/\hbar$ per unit length, so $2\int W_R|\psi_R|^2dx=\hbar v(1-|r_R|^2)$, and likewise on the left. Inserting all this in (\ref{trace}) gives
\begin{equation}
T=\frac{(1-|r_L|^2)(1-|r_R|^2)}{|1-r_Lr_R|^2}.\label{fp}
\end{equation}
An infinite clean wire has $T=1$, and (\ref{fp}) gives that when both absorbers are reflectionless. With equal reflection probabilities $R$, the error $1-T$ lies between $0$ and $4R/(1+R)^2$, depending on the phase of $r_Lr_R$.

\subsection*{Counting parameters}

\noindent\textbf{Student.} Then everything hangs on $R$. How many parameters must I scan?

\noindent\textbf{Lecturer.} Take a constant $W$ over a length $L$, ending at a hard wall. The quantities $E$, $W$, $L$, $m$ and $\hbar$ involve three independent dimensions, which leaves two numbers:
\begin{equation}
\eta=\frac{W}{E},\qquad kL .
\end{equation}
Inside the absorber the wave number is $k'=ks$ with $s=\sqrt{1+i\eta}$, taken with positive real part. The wave there is proportional to $\sin k'(L-x)$, with $x=0$ at the onset. Matching value and slope at $x=0$ gives
\begin{equation}
r=\frac{r_0-z}{1-r_0z},\qquad r_0=\frac{1-s}{1+s},\qquad z=e^{2ik'L}.\label{r}
\end{equation}
Here $r_0$ is the reflection at the onset, and $z$ describes the trip to the wall and back.

\subsection*{Weak and strong absorption}

\noindent\textbf{Student.} An absorber should not reflect at its front. It only removes particles.

\noindent\textbf{Lecturer.} It also changes the wave number, and a step in wave number reflects. Make the absorber thick, so that $z\to0$. Since $|s|^2=\sqrt{1+\eta^2}$ and $2\,\mathrm{Re}\,s=\sqrt{2(1+|s|^2)}$,
\begin{equation}
|r_0|^2=\frac{\eta^2}{(1+|s|^2+2\,\mathrm{Re}\,s)^2}.
\end{equation}
For small $\eta$ the bracket is $4+3\eta^2/4$ up to fourth order, hence
\begin{equation}
|r_0|^2=\frac{\eta^2}{16}\left(1-\frac{3\eta^2}{8}+\dots\right).\label{onset}
\end{equation}

\noindent\textbf{Student.} And if I turn $W$ up until nothing survives?

\noindent\textbf{Lecturer.} Then nothing gets in. For large $\eta$ we have $|s|^2\to\eta$ and $\mathrm{Re}\,s\to\sqrt{\eta/2}$. Writing $|r_0|^2=|1-s|^2/|1+s|^2$ and expanding,
\begin{equation}
|r_0|^2=1-\sqrt{\frac{8}{\eta}}+\dots\label{strong}
\end{equation}
The leading term of (\ref{onset}), carried beyond its premise, would reach one at $\eta=4$, which marks the crossover. The full expression gives 0.231 there.

\subsection*{Short and long absorbers}

\noindent\textbf{Student.} So I choose $W$ tiny and forget the front.

\noindent\textbf{Lecturer.} Then the wall sends the electron back. Expanding $s$ gives $\mathrm{Im}\,k'=(k\eta/2)(1-\eta^2/8+\dots)$, and $k\eta/2=W/\hbar v$. The returning flux is therefore
\begin{equation}
|z|^2=\exp\left[-\frac{4WL}{\hbar v}\left(1-\frac{\eta^2}{8}+\dots\right)\right],\qquad \frac{4WL}{\hbar v}=2\eta kL.\label{return}
\end{equation}
The factor four is two for flux instead of amplitude, times two for the round trip.

\noindent\textbf{Student.} If $L$ is short, does the absorbed share start out linear in $L$?

\noindent\textbf{Lecturer.} No, because the wall forces a node. To first order in $W$, use the unperturbed standing wave, with $|\psi|^2=4\sin^2k(L-x)$:
\begin{equation}
1-R=\frac{2W}{\hbar v}\int_0^L4\sin^2k(L-x)\,dx=\eta\,(2kL-\sin2kL).\label{thin}
\end{equation}
For $kL\ll1$ this is $\tfrac43\eta(kL)^3$. For $kL\gg1$, with $\eta kL$ still small, it tends to $2\eta kL$, the linear term of the exponential in (\ref{return}). The two asymptotes meet at $kL=\sqrt{3/2}$. Saturation sets in around $2\eta kL=1$.

The last crossover is where the returning flux has fallen to the onset reflection. To leading order, $e^{-2\eta kL}=\eta^2/16$ gives
\begin{equation}
kL=\frac{1}{\eta}\ln\frac4\eta .
\end{equation}
Beyond it the onset term is the larger one, and further length no longer lowers the total towards zero.

\subsection*{The price of accuracy}

\noindent\textbf{Student.} Give me a recipe. I allow a reflection $\delta$.

\noindent\textbf{Lecturer.} Let each contribution equal $\delta$, with $\delta\ll1$. From the leading terms of (\ref{onset}) and (\ref{return}),
\begin{equation}
\frac WE=4\sqrt\delta,\qquad kL=\frac{\ln(1/\delta)}{8\sqrt\delta}.\label{recipe}
\end{equation}

\noindent\textbf{Student.} I object. Those are two amplitudes of size $\sqrt\delta$. They can add up to a reflection of $4\delta$.

\noindent\textbf{Lecturer.} Correct, so let us guarantee $\delta$ for any relative phase. To leading order we need $\eta/4+e^{-\eta kL}=\sqrt\delta$. Put $\eta/4=u\sqrt\delta$, so that
\begin{equation}
kL=\frac{-\ln[\sqrt\delta(1-u)]}{4\sqrt\delta\,u}.
\end{equation}
Setting the derivative with respect to $u$ to zero, and writing $y=1/(1-u)$, yields
\begin{equation}
(kL)_{\min}=\frac{y}{4\sqrt\delta},\qquad y-\ln y=1+\tfrac12\ln\frac1\delta,\quad y>1.\label{min}
\end{equation}
As $\delta\to0$, $y$ approaches $\tfrac12\ln(1/\delta)$ in ratio, and the length in (\ref{recipe}) returns. The approach is logarithmic: at $\delta=$ 0.0001 the guaranteed design needs $kL=$ 191, against 115 from (\ref{recipe}).

\noindent\textbf{Student.} Or I tune $L$ so that the two amplitudes cancel. Then $R=0$ with a short absorber.

\noindent\textbf{Lecturer.} At one energy, yes, if you tune $W$ as well as $L$: (\ref{r}) vanishes when $z=r_0$, in modulus and in phase. But the phase $2kL$ changes by $kL\,\Delta E/E$ for a small change $\Delta E$. After $\Delta E=\pi E/(kL)$ the amplitudes add instead. For the length in (\ref{recipe}) at $\delta=$ 0.0001, that is a change of 2.73\% in energy.

\subsection*{A scatterer in the wire}

\noindent\textbf{Student.} My wire will contain a defect. Is the error in $T$ still of order $R$?

\noindent\textbf{Lecturer.} Equation (\ref{fp}) already answers this. Count an elastic scatterer that does not mix the modes, together with a reflectionless left absorber, as the left reflector. Then $1-|r_L|^2=T_0$, the true transmission, and with $|r_R|^2=R$
\begin{equation}
\frac{T}{T_0}=\frac{1-R}{|1-r_Lr_R|^2}=1+2\,\mathrm{Re}(r_Lr_R)+O(R).
\end{equation}
The relative error can reach $2\sqrt{(1-T_0)R}$ to leading order. It is linear in the reflected amplitude. For an assumed $T_0=$ 0.5 and $R=$ 0.0001, it is 1.41\%.

\noindent\textbf{Student.} So a small $R$ does not mean an equally small error. When does the clean-wire estimate take over?

\noindent\textbf{Lecturer.} With one reflecting absorber the clean-wire error is $R$. The linear term equals it at $1-T_0=R/4$. Above that crossover, a prescribed relative error $\epsilon$ needs $R=\epsilon^2/[4(1-T_0)]$. By (\ref{recipe}), at fixed $T_0$ the length then grows as $\epsilon^{-1}\ln(1/\epsilon)$ for small $\epsilon$.

\subsection*{An aluminium jellium wire}

\noindent\textbf{Student.} Numbers, please, for a wire with several modes. Which $E$ do I insert?

\noindent\textbf{Lecturer.} Two of them. Our model is a jellium wire with the free-electron mass, hard side walls and a square section of assumed side $a=$ 0.6 nm. The Fermi energy, measured from the jellium floor, is an assumed 12 eV. At the Fermi energy, mode $(p,q)$ has
\begin{equation}
E_{pq}=E_F-\frac{\pi^2\hbar^2}{2ma^2}(p^2+q^2),\qquad p,q=1,2,\dots
\end{equation}
Six modes are open. The onset condition is hardest for the slowest mode, energy $E_1$, because $|r_0|^2\propto E^{-2}$ at fixed $W$. The return condition is hardest for the fastest, energy $E_2$, which spends the least time in the absorber. Hence
\begin{equation}
W=4\sqrt\delta\,E_1,\qquad L=\frac{\hbar v_2}{4W}\ln\frac1\delta=\frac{1}{k_1}\sqrt{\frac{E_2}{E_1}}\,\frac{\ln(1/\delta)}{8\sqrt\delta}.\label{band}
\end{equation}
The model gives:
\begin{center}
\begin{tabular}{ccc}
$\delta$ & $W$ (eV) & $L$ (nm)\\ \hline
0.01 & 0.622 & 2.28\\
0.001 & 0.197 & 10.8\\
0.0001 & 0.0622 & 45.5
\end{tabular}
\end{center}
From the first row to the last, $1/\sqrt\delta$ grows tenfold and the logarithm doubles, so $L$ grows by a factor of 20.

\noindent\textbf{Student.} Does one absorber really serve all six modes? You fitted only the two extremes.

\noindent\textbf{Lecturer.} Insert the last row in (\ref{r}), without expanding:
\begin{center}
\begin{tabular}{ccccc}
$p^2+q^2$ & modes & $E$ (eV) & $4WL/\hbar v$ & $R/\delta$\\ \hline
2 & 1 & 9.91 & 9.21 & 0.816\\
5 & 2 & 6.78 & 11.1 & 0.360\\
8 & 1 & 3.64 & 15.2 & 0.149\\
10 & 2 & 1.55 & 23.3 & 0.999
\end{tabular}
\end{center}
No mode reflects more than $2\delta$.

\noindent\textbf{Student.} Suppose I change the section and a new mode barely opens.

\noindent\textbf{Lecturer.} If you redesign for it, (\ref{band}) makes $W$ fall as $E_1$ and $L$ grow as $1/E_1$ at fixed $E_2$ and $\delta$. If you keep the old $W$, the new mode has $\eta\to\infty$ and (\ref{strong}) applies: $R\to1-\sqrt{8E/W}$. That result needs a thick absorber. For $E\to0$ the amplitude decays over $\hbar/\sqrt{mW}$, here 1.11 nm, which is shorter than our $L$.

\noindent\textbf{Student.} My wire ends in vacuum, not at a hard wall.

\noindent\textbf{Lecturer.} Let the step at the end stand $\phi$ above the Fermi level, and continue the side walls beyond it. For the model we take $\phi=$ 4.31 eV, the compiled work function of Al(100) (Tran 2019). Outside, the wave decays as $e^{-\kappa x}$. Matching at the step multiplies the incident wave by
\begin{equation}
\frac{k'-i\kappa}{k'+i\kappa}
\end{equation}
on reflection. Its modulus is below one, because $\mathrm{Im}\,k'>0$. The returning flux is therefore smaller than $|z|^2$. Since $\hbar^2\kappa^2/2m$ equals $\phi$ plus the transverse energy, the decay length $1/\kappa$ is below $\hbar/\sqrt{2m\phi}=$ 0.0940 nm.

\subsection*{What the grid changes}

\noindent\textbf{Student.} I solve this on a grid. Does the spacing spoil your laws?

\noindent\textbf{Lecturer.} It adds a third number. Use the three-point second derivative along $x$ with spacing $b$, and keep the transverse energies as above. With $t=\hbar^2/2mb^2$ the dispersion is $E=2t(1-\cos kb)$, for $0<E<4t$. Differentiation gives
\begin{equation}
\hbar v=2tb\sin kb=2b\sqrt{tE\left(1-\frac{E}{4t}\right)}.
\end{equation}
At the onset, match the waves on two neighbouring points. With $\lambda=e^{ikb}$ and $\lambda'=e^{ik'b}$,
\begin{equation}
r_0=\frac{1/\lambda'-1/\lambda}{\lambda-1/\lambda'} .
\end{equation}
For weak $W$, $k'-k=iW/\hbar v$, so $|r_0|=Wb/(2\hbar v\sin kb)$ and
\begin{equation}
|r_0|^2=\frac{W^2}{16E^2(1-E/4t)^2}.\label{grid}
\end{equation}

\noindent\textbf{Student.} So the grid makes reflection worse.

\noindent\textbf{Lecturer.} At the onset, yes. In return, the electron is slower at the same $E$ and is absorbed more. For an assumed $b=$ 0.05 nm, the onset reflection of the slowest mode grows by a factor 1.05. The exponent $4WL/\hbar v$ of the fastest mode grows by a factor 1.09. The absorber of the last design spans 910 grid spacings.

\noindent\textbf{Student.} And at high energy the onset reflection keeps dropping as $E^{-2}$?

\noindent\textbf{Lecturer.} Only while $E\ll4t$. The product $E(1-E/4t)$ peaks at $E=2t$ with the value $t$, so (\ref{grid}) has the minimum $W^2/16t^2$. Above $2t$, which is 30.5 eV here, the leading-order reflection rises again. Near $E=4t$ the weak-absorption premise becomes $W\ll4t-E$: the top of the grid band limits the absorber just as a mode threshold does.